\section*{Weak temperature dependence of growth rate and the surface-reaction barrier}

\section*{Question}

I am studying silicon deposition from dilute SiCl$_4$ in hydrogen at atmospheric pressure. Suppose the growth rate rises by only about 11\,\% when the wafer is heated from 1423 to 1523~K, and the Arrhenius plot over that window looks straight, with a slope corresponding to about 0.2~eV. May I conclude that the surface reaction has a barrier of about 0.2~eV? If not, what does the slope tell me, and what should I measure to find the barrier?

\section*{Answer}

You may not conclude that. The slope describes the whole chain of steps that brings silicon to the crystal. If diffusion through the gas carries most of the resistance, the surface barrier enters the slope with a small weight, and a barrier of 1.8~eV is compatible with what you describe.

\subsection*{Two resistances in series}

Take a stagnant gas film of thickness $d$ above the wafer, at the wafer temperature $T$, in steady state. The precursor is dilute, does not react in the gas, and has concentration $C$ at the outer edge of the film and $C_s$ at the surface. Let $z$ point away from the surface. The flux towards the surface is $J=D\,dC/dz$, with $D$ the diffusivity. Since nothing is created or lost in the film, $J$ is independent of $z$, the profile is linear, and
\begin{equation}
J=h(C-C_s),\qquad h=\frac{D}{d}.
\end{equation}
Let the surface reaction be irreversible and first order, $J=kC_s$, with $k=k_0e^{-E/k_BT}$ and constant $k_0$. Then $C_s=J/k$, and
\begin{equation}
J=hC-\frac{h}{k}J
\quad\Rightarrow\quad
J\left(\frac1h+\frac1k\right)=C
\quad\Rightarrow\quad
J=\frac{C\,hk}{h+k}.
\label{series}
\end{equation}
The growth rate is $G=J/n$, where $n$ is the atomic density of silicon. The reaction's share of the total resistance is
\begin{equation}
f=\frac{1/k}{1/h+1/k}=\frac{h}{h+k}=\frac{1}{1+\mathrm{Da}},\qquad \mathrm{Da}=\frac kh .
\end{equation}
Because $C_s/C=J/(kC)=f$, a small $f$ also means that the surface is starved of precursor.

\subsection*{What the slope measures}

Define the apparent energy at fixed mole fraction $y$ and pressure $p$ as
\begin{equation}
E_{\rm app}=-\frac{d\ln G}{d(1/k_BT)}=k_BT^2\,\frac{d\ln G}{dT}.
\end{equation}
The density $n$ is treated as constant, so $\ln G$ and $\ln J$ have the same slope. From $\ln J=\ln C+\ln h+\ln k-\ln(h+k)$,
\begin{align}
\frac{d\ln J}{dT}
&=\frac{d\ln C}{dT}+\left(1-\frac{h}{h+k}\right)\frac{d\ln h}{dT}
+\left(1-\frac{k}{h+k}\right)\frac{d\ln k}{dT}\nonumber\\
&=\frac{d\ln C}{dT}+(1-f)\frac{d\ln h}{dT}+f\,\frac{d\ln k}{dT}.
\end{align}
Three derivatives are needed. The ideal-gas law $C=yp/(k_BT)$ gives $d\ln C/dT=-1/T$. With $D\propto T^m$ and fixed $d$, $d\ln h/dT=m/T$. The rate constant gives $d\ln k/dT=E/(k_BT^2)$. Multiplying by $k_BT^2$,
\begin{equation}
E_{\rm app}=fE+(1-f)\,m\,k_BT-k_BT .
\label{eapp}
\end{equation}

For $\mathrm{Da}\to0$ the reaction limits growth and $E_{\rm app}\to E-k_BT$. For $\mathrm{Da}\to\infty$ diffusion limits it and $E_{\rm app}\to(m-1)k_BT$, from which $E$ has disappeared. At $k=h$ the slope contains half the barrier: $E_{\rm app}=E/2+(m/2-1)k_BT$.

Heating moves an activated reaction towards the diffusion limit, because $k$ rises much faster than $h$ when $E\gg mk_BT$. A large barrier can therefore be hidden at high temperature: the reaction is strongly activated, yet already fast compared with transport.

\subsection*{Numbers for your window}

I use illustrative values: $E=1.8$~eV, an effective prefactor $k_0=10^8$~cm/s, $D=0.30$~cm$^2$/s at 300~K, $m=1.75$, $d=1.0$~cm and $y=0.005$. The choice of $k_0$ matters: with $10^7$~cm/s and the same barrier, the slope would be about 0.7~eV. The example therefore shows that 1.8~eV is compatible with your data, not that it is the barrier. This $k_0$ also exceeds the rate per unit concentration at which molecules strike the surface, about $10^4$~cm/s, so $k$ cannot be read as this impact rate times a reaction probability $e^{-E/k_BT}$; $k$ itself stays far below the impact rate. At mid-window, 1473~K, $k_BT=0.1269$~eV and
\begin{align}
k&=10^8\,e^{-1.8/0.1269}\ \text{cm/s}\approx69.4\ \text{cm/s},\nonumber\\
h&=\frac{0.30\,(1473/300)^{1.75}}{1.0}\ \text{cm/s}\approx4.86\ \text{cm/s}.
\end{align}
Hence $\mathrm{Da}=14.3$ and $f=0.0654$. Equation~(\ref{eapp}) gives
\begin{equation}
E_{\rm app}=0.1177+0.2076-0.1269=0.198\ \text{eV}.
\end{equation}
The supply is $C=2.49\times10^{16}$~cm$^{-3}$, so $J=(1-f)hC=1.13\times10^{17}$~cm$^{-2}$\,s$^{-1}$. Dividing by $n=4.99\times10^{22}$~cm$^{-3}$ gives 1.36~$\mu$m/min. Across the window the model rate rises from 1.28 to 1.42~$\mu$m/min, which is your 11\,\%.

Now change the barrier while holding $k$ at 1473~K, and all transport parameters, fixed:
\begin{center}
\begin{tabular}{ccc}
$E$ (eV) & $E_{\rm app}$ (eV) & $G(1523\,\mathrm{K})/G(1423\,\mathrm{K})$\\
0.0 & 0.081 & 1.044\\
0.9 & 0.140 & 1.078\\
1.8 & 0.198 & 1.114
\end{tabular}
\end{center}
Between no barrier and 1.8~eV, the growth ratio changes by about 7\,\%. The slope does contain $E$, but extracting it would require very accurate rates and an equally accurate transport model.

A plot that looks straight does not help either, unless the rates are accurate to a few tenths of a per cent. Consider a rival model with no film resistance, $J=k_rC$, and a barrier of 0.328~eV in $k_r$. With its prefactor fitted as well, it reproduces the rates of the 1.8~eV model at eleven evenly spaced temperatures in the window to within 0.30\,\%. Its barrier exceeds the slope of $\ln G$ mainly because the falling gas density takes $k_BT$ from that slope.

\subsection*{Measurements that separate the two explanations}

\textbf{Change the transport.} Hold $T$, $y$ and $p$ fixed and change $h$. From Eq.~(\ref{series}),
\begin{equation}
S\equiv\frac{\partial\ln G}{\partial\ln h}=1-\frac{h}{h+k}=1-f .
\end{equation}
Here $S=0.935$, whereas $S=0$ for the rival. For a finite change, halving the film thickness doubles $h$, so
\begin{equation}
\frac{G(2h)}{G(h)}=\frac{2hk/(2h+k)}{hk/(h+k)}
=\frac{2(h+k)}{2h+k}=\frac{2(1+\mathrm{Da})}{2+\mathrm{Da}}=1.88 .
\end{equation}
The rival's rate would not change. In a reactor you would vary the gas flow. If $h\propto u^a$ with $u$ the gas speed, and depletion along the wafer is negligible, the measured sensitivity to $u$ is $aS$, so $a$ must be known before $S$ can be found. Depletion must be corrected for as well, because faster flow also leaves more precursor in the gas. If a small share $\varepsilon$ is consumed, the mean rate is lowered by about $\varepsilon/2$, which adds roughly $(\varepsilon/2)(1-aS)$ to the sensitivity. For $a=1/2$ and $\varepsilon=0.09$ this is only 0.024, yet ignoring it would give $S=0.98$ instead of 0.935, enough to ruin a barrier derived from $1-S$.

\textbf{Cool the wafer.} At 1023~K the 1.8~eV model gives 0.056~$\mu$m/min and $E_{\rm app}=1.63$~eV, close to $E-k_BT$. The rival, extrapolated from the window, predicts a rate 11 times larger.

The two sensitivities together give the barrier. Put $f=1-S$ in Eq.~(\ref{eapp}) and solve for $E$:
\begin{equation}
E=\frac{E_{\rm app}+k_BT-S\,m\,k_BT}{1-S}.
\label{recover}
\end{equation}
At 1473~K this is $(0.1984+0.1269-0.2076)/0.0654=1.80$~eV. To see how an error in $S$ propagates, write the relation as $E(1-S)=E_{\rm app}+k_BT-Smk_BT$ and differentiate at fixed $E_{\rm app}$ and $T$:
\begin{equation}
(1-S)\frac{\partial E}{\partial S}-E=-mk_BT
\quad\Rightarrow\quad
\frac{\partial E}{\partial S}=\frac{E-mk_BT}{1-S}.
\end{equation}
The small denominator makes the hot measurement fragile. Errors of $-0.02$ and $+0.02$ in $S$ return 1.43 and 2.49~eV at 1473~K. At the crossover $k=h$, which lies at 1216~K for these parameters, $S=0.5$ and the same errors return 1.74 and 1.87~eV. An error in $m$ is amplified in the same way, since $\partial E/\partial m=-Sk_BT/(1-S)$, about $-1.8$~eV at 1473~K. Kinetic theory suggests a local exponent near 1.67 at that temperature; if that is the true value and 1.75 is inserted, the result is 1.65~eV instead of 1.80~eV. Within this model it is therefore better to measure $E$ at or below the crossover, or with a thinner film, than to correct a slope taken deep in the diffusion regime. A barrier measured on a cooler wafer applies to the hot window only if the same surface step controls the reaction at both temperatures. Adsorbed chlorine or hydrogen, which is usually more abundant on a cooler surface, can change the effective barrier.

\subsection*{How far the model can be trusted for a real reactor}

The temperature window and a growth rate of order 1~$\mu$m/min are typical of atmospheric-pressure epitaxy from SiCl$_4$. The kinetic and transport parameters are rough and do not describe a particular reactor. Of the departures estimated here, the largest in a cold-wall reactor comes from the film not being isothermal. Let the temperature fall linearly from $T$ at the wafer to $T_b=600$~K at the film edge, and include thermal diffusion, which drives the heavy precursor towards the cold gas. With local mole fraction $x$, total gas density $c$ and a thermal diffusion factor $\alpha$ taken as constant,
\begin{equation}
J=cD\left(\frac{dx}{dz}+\alpha x\frac{d\ln T}{dz}\right)
\quad\Rightarrow\quad
\frac{d(xT^\alpha)}{dz}=\frac{JT^\alpha}{cD}.
\end{equation}
Integrating from the surface, where $x=J/(kc_s)$ and $c_s$ is the gas density at the wafer, to the edge, where $x=y$, gives
\begin{equation}
J=\frac{y\,T_b^\alpha}{T_s^\alpha/(kc_s)+\int_0^d T^\alpha/(cD)\,dz},
\end{equation}
with $T_s$ the wafer temperature. The gradient alone multiplies the flux at 1473~K by 0.75. With a rough $\alpha=0.5$ the factor is 0.58, and $E_{\rm app}$ falls from 0.198 to 0.115~eV at fixed $T_b$ and $d$. The slope then lies even further below the barrier. Inserting 0.115~eV in Eq.~(\ref{recover}) with the isothermal $S$ and $m$ would return about 0.5~eV instead of 1.8~eV. The value $\alpha=0.5$ is on the low side. First-order kinetic theory with Lennard-Jones parameters gives about 1.0 to 1.5 for dilute SiCl$_4$ in hydrogen between 600 and 1473~K. With $\alpha=1$ the flux factor is 0.44, $E_{\rm app}$ is 0.091~eV, and Eq.~(\ref{recover}) would return about 0.2~eV.

The other corrections, at 1473~K, are smaller in their effect on the rate or on the slope:
\begin{itemize}
\item If the film thickens roughly as $T^{0.35}$, $m$ is replaced by $m-0.35$ in $h$, and $E_{\rm app}$ becomes 0.157~eV.
\item For a susceptor of length $L=20$~cm, a channel of height $H=5$~cm and a gas speed $u=40$~cm/s referred to 300~K, the consumed share of the precursor is about $JL/(C_{300}uH)=9\,\%$, where $C_{300}$ is the precursor concentration at 300~K. Because a hotter wafer consumes more, the slope of the mean rate drops to about 0.189~eV, for which Eq.~(\ref{recover}) with $S=0.935$ returns 1.66~eV.
\item HCl can remove silicon by $\mathrm{Si+2HCl\to SiCl_2+H_2}$. An equilibrium estimate with rough thermochemistry (0.2~eV, 0.2~meV/K) puts this loss at about 2\,\% of the growth rate and lowers $E_{\rm app}$ to 0.192~eV, if SiCl$_2$ diffuses like SiCl$_4$, HCl diffuses 2.7 times faster, and the gas outside the film holds no HCl. Diffusivity ratios from kinetic theory raise the loss to about 5\,\%; an enthalpy of 0.17~eV and HCl accumulated along the susceptor raise it to about 7\,\%, with $E_{\rm app}$ near 0.18~eV.
\item Unimolecular breakdown of SiCl$_4$, with a rough barrier of 4.7~eV and prefactor of $10^{15}$~s$^{-1}$, affects about 1\,\% of the molecules during the diffusion time $d^2/(2D)$, if the whole film is at the wafer temperature. This is an order of magnitude only: a change of 0.2~eV in the barrier alters it by a factor of about five, and a prefactor of $10^{16}$~s$^{-1}$ gives 8\,\%.
\end{itemize}
Gas-phase conversion of SiCl$_4$ with hydrogen into other chlorosilanes is not included. If it is substantial, $k$ and $D$ no longer refer to a single species.

\subsection*{What you may conclude}

If depletion is small or has been corrected for, a weak temperature dependence together with $S$ near 1 indicates control by gas transport and leaves $E$ open. It does tell you that $k$ is large compared with $h$ at that temperature, but a large $k$ can come from a large prefactor as well as from a small barrier.

If instead $S$ is near zero, this film is not what flattens the curve. Within the first-order irreversible model, a small slope then does mean a small effective barrier. Even that need not be the barrier of an elementary step. For example, suppose the precursor first adsorbs in equilibrium at low coverage and then reacts. The effective rate constant is the reaction constant times the adsorption constant, so the effective barrier is, up to terms of order $k_BT$, the reaction barrier plus the adsorption enthalpy. Since that enthalpy is negative for exothermic adsorption, the sum can be small while the reaction barrier is large.

Strong depletion can also flatten the curve: once nearly all the precursor is consumed, the total deposition rate is set by the inlet supply. Check the precursor balance as well as $S$ before assigning a small slope to the surface. The remaining figures for this example are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Surface barrier E: 1.80 eV
Rate prefactor k0: 1.0e+08 cm/s
Diffusivity at 300 K: 0.30 cm2/s, exponent m: 1.75
Film thickness: 1.0 cm
Pressure: 760 Torr
SiCl4 mole fraction: 0.0050
Silicon atom density: 4.994e+22 cm^-3
Window: 1423 to 1523 K, middle 1473 K
kB*T at middle: 0.1269 eV
Diffusivity at middle: 4.859 cm2/s
k at middle: 69.41 cm/s
h at middle: 4.859 cm/s
Da = k/h at middle: 14.29
Reaction share f at middle: 0.0654
SiCl4 supply at middle: 2.491e+16 cm^-3
Flux at middle: 1.131e+17 cm^-2 s^-1
Growth at 1023 K: 0.0555 um/min
Growth at 1423 K: 1.2784 um/min
Growth at 1473 K: 1.3591 um/min
Growth at 1523 K: 1.4247 um/min
E_app at middle: 0.1984 eV
E_app at 1023 K: 1.6293 eV
Thick-film limit of E_app: 0.0952 eV
Thin-film limit of E_app: 1.6731 eV
E=0.0 eV: E_app 0.0807 eV, window growth ratio 1.0441
E=0.9 eV: E_app 0.1395 eV, window growth ratio 1.0778
E=1.8 eV: E_app 0.1984 eV, window growth ratio 1.1145
Crossover k=h: 1216.2 K, E_app 0.8869 eV
Rival barrier (no film resistance): 0.3283 eV
Largest rival misfit in window: 0.30 %
Rival/true growth at 1023 K: 11.28
Growth gain, half film thickness: 1.8772
Sensitivity S at middle: 0.9346
Sensitivity S at crossover: 0.5000
Recovered E, middle: 1.8000 eV
Recovered E, crossover: 1.8000 eV
Middle, S off by -0.02/+0.02: 1.43/2.49 eV
Crossover, same errors: 1.74/1.87 eV
Gas edge: 600 K, thermal diffusion factor: 0.5
Flux factor, temperature gradient only: 0.750
Flux factor, with thermal diffusion: 0.582
E_app with both: 0.1148 eV
E_app if film grows as T^0.35: 0.1569 eV
Net molar flow, flux loss: 0.25 %
Gas speed 40 cm/s, height 5 cm, length 20 cm
Precursor depletion estimate: 9.2 %
Etch enthalpy 0.2 eV, entropy 0.2 meV/K
HCl diffusivity at 300 K: 0.8 cm2/s
SiCl2 etch-back estimate: 2.22 %
E_app with etch-back: 0.1916 eV
SiCl4 breakdown: barrier 4.7 eV, prefactor 1e+15 s^-1
SiCl4 breakdown estimate: 0.85 %
\end{verbatim}
